# Impact ionisation in a SiGe-channel pMOSFET: response of the substrate current

## Question

A SiGe-channel pMOSFET has gate length $L$ = 80 nm, gate overdrive $V_{ov}$ = 1 V and drain voltage $V_d$ = 1.8 V. All voltages, fields and currents are magnitudes. Predict the sign and size of the change in $M=I_{sub}/I_d$ for each of the following changes, first by reasoning and then by calculation. Each change starts from the original device, and the overdrive is held.

- **A.** The gate oxide is thinned from 2 nm (assumed) to 1.5 nm.
- **B.** The drain voltage is lowered to 1.7 V.
- **C.** The gate length is shortened to 60 nm.
- **D.** The energy relaxation time of the holes is shortened from 0.2 ps (assumed) to 0.18 ps, with the ionisation coefficient held as a function of uniform field.
- **E.** The relaxation time is shortened as in D, with the ionisation coefficient held as a function of hole temperature.

The remaining parameters describe a model device and are all assumed:

| Parameter | Value |
|---|---|
| Relative permittivity of the channel, $\varepsilon_s$ | 12 |
| Relative permittivity of the oxide, $\varepsilon_{ox}$ | 4 |
| Depth of the high-field region, $d$ | 24 nm |
| Saturated hole velocity, $v$ | 6 × 10⁶ cm/s |
| Field at velocity saturation, $E_{sat}$ | 10⁵ V/cm |
| Ionisation prefactor, $A$ | 10⁶ cm⁻¹ |
| Ionisation field, $B$ | 2.5 × 10⁶ V/cm |

## Solution

### 1. The law to be used

**Field.** Let $x$ point towards the drain, with the drain end of the channel at $x=0$. The lateral field is taken as uniform over the depth $d$, no flux leaves through the bottom of this layer, and the charge per area keeps its value from the saturation point. With the field gradient at that point set to zero, Gauss's law gives

$$\varepsilon_s d\,\frac{d^2\varphi}{dx^2}=\frac{\varepsilon_{ox}}{t_{ox}}(\varphi-V_{dsat}),\qquad l=\sqrt{\frac{\varepsilon_s t_{ox}d}{\varepsilon_{ox}}},$$

where $\varphi$ is the magnitude of the channel potential relative to the source. The model keeps the growing solution alone, which starts from $\varphi=V_{dsat}$ and zero field at $x\to-\infty$. With $V=V_d-V_{dsat}$,

$$\varphi-V_{dsat}=V e^{x/l},\qquad E(x)=\frac{V}{l}\,e^{x/l}.$$

**Hole temperature.** Heat conduction and drift kinetic energy are left out, and $v$ and the relaxation time $\tau$ are constant. Each hole carries the energy flux $\tfrac52 kT_hv$, gains power $qvE$ and loses $\tfrac32 k(T_h-T_0)/\tau$ to the lattice at $T_0$. Therefore

$$\frac{dT_h}{dx}+\frac{T_h-T_0}{l_w}=\frac{2q}{5k}E,\qquad l_w=\frac53 v\tau .$$

The homogeneous solution $e^{-x/l_w}$ diverges at $x\to-\infty$ and is excluded. What remains is

$$T_h-T_0=\frac{2q}{5k}\,\frac{l\,l_w}{l+l_w}\,E(x).$$

**Effective field.** In a uniform field the same balance gives $T_h-T_0=2ql_wE/(5k)$. The ionisation coefficient is taken to depend on the hole temperature alone, so it is evaluated at the uniform field that would produce the same temperature:

$$E_{eff}=\frac{5k}{2ql_w}(T_h-T_0)=\frac{l}{l+l_w}\,E(x),\qquad \alpha=A\,e^{-B/E_{eff}}.$$

At the drain this field is $V/(l+l_w)$, whereas the actual field is $V/l$.

**Integration.** Every generated electron is assumed to reach the body contact, and further ionisation by the generated carriers is left out. Then $M=\int\alpha\,dx$. With $dx=l\,dE_{eff}/E_{eff}$ and

$$u=\frac{B(l+l_w)}{V},$$

the integral is

$$M=A\,l\,E_1(u),\qquad E_1(u)=\int_u^\infty\frac{e^{-s}}{s}\,ds .$$

Integration by parts gives $E_1(u)=e^{-u}/u-\int_u^\infty e^{-s}s^{-2}ds$. The last integral is positive and smaller than $E_1(u)/u$, so

$$\frac{e^{-u}}{u+1}<E_1(u)<\frac{e^{-u}}{u}.$$

For large $u$ the upper bound is the leading term, and it gives the closed form

$$\boxed{M\simeq\frac{A}{B}\,\frac{l}{l+l_w}\,V\,\exp\!\left[-\frac{B(l+l_w)}{V}\right]=\frac{A\,l\,e^{-u}}{u}}$$

The closed form exceeds the integral by a factor smaller than $1+1/u$. A plot of $\ln(M/V)$ against $1/V$ has slope $-B(l+l_w)$, so the characteristic length read from the slope is $l+l_w$.

**Saturation voltage.** The hole velocity is taken as $\mu E/(1+E/E_{sat})$ up to $E_{sat}$, where it equals $v=\mu E_{sat}/2$, and as constant beyond. The channel charge per area is $C_{ox}(V_{ov}-\varphi)$, and the length of the high-field region is not subtracted from $L$. Equating the current integrated along the channel to the current at its saturated end gives

$$\frac{\mu\,(V_{ov}V_{dsat}-V_{dsat}^2/2)}{L+V_{dsat}/E_{sat}}=\frac{\mu E_{sat}}{2}(V_{ov}-V_{dsat})
\;\Rightarrow\;
V_{dsat}=\frac{V_{ov}E_{sat}L}{V_{ov}+E_{sat}L}.$$

### 2. The original device

| Quantity | Value |
|---|---|
| $l$ | 12.0 nm |
| $l_w$ | 20.0 nm |
| $l+l_w$ | 32.0 nm |
| $V_{dsat}$ | 0.444 V |
| $V$ | 1.36 V |
| $u$ | 5.90 |
| $M$, closed form | 5.56 × 10⁻⁴ |
| $M$, integral | 4.84 × 10⁻⁴ |

### 3. Prediction by reasoning

For a parameter $p$, define the response coefficient $S_p=d\ln M/d\ln p$. If it is held at its original value over the change, the predicted factor is $M'/M\approx(p'/p)^{S_p}$. Differentiating the closed form gives

$$S_V=1+u,\qquad S_l=\frac{l_w-u\,l}{l+l_w},\qquad S_{l_w}=-\frac{l_w}{l+l_w}(1+u).$$

The last coefficient holds at fixed $A$ and $B$.

**A. Thinner oxide: $M$ rises.** The length $l$ varies as $\sqrt{t_{ox}}$, and $V$ does not change at fixed overdrive. Two effects compete. A smaller $l$ raises the effective field, but it also shortens the region in which ionisation takes place. Here $ul>l_w$, so the field effect wins. The coefficient is $S_l$ = −1.59, and the predicted factor is 1.26.

**B. Lower drain voltage: $M$ falls.** The whole reduction is taken from $V$, since $V_{dsat}$ does not depend on $V_d$. The coefficient is $S_V$ = 6.90, and the predicted factor is 0.589.

**C. Shorter gate: $M$ rises.** Neither $l$ nor $l_w$ contains $L$. The gate length acts through $V_{dsat}$, which falls with $L$ and leaves a larger $V$ for the high-field region. The same coefficient $S_V$ applies, and the predicted factor is 1.41.

**D. Faster relaxation, $\alpha$ held as a function of uniform field: $M$ rises.** The length $l_w$ is proportional to $\tau$. With a smaller $l_w$ the hole temperature follows the local field more closely, and the effective field $V/(l+l_w)$ at the drain grows. The coefficient is $S_{l_w}$ = −4.31, and the predicted factor is 1.58.

**E. Faster relaxation, $\alpha$ held as a function of temperature: $M$ falls.** At the drain,

$$k(T_h-T_0)=\frac25\,qV\,\frac{l_w}{l+l_w},$$

which decreases when $l_w$ decreases. Cooler holes ionise less if the relation between $\alpha$ and $T_h$ stays the same. In terms of temperature,

$$\alpha=A\exp\!\left[-\frac{2q\,l_wB}{5k\,(T_h-T_0)}\right],$$

so the product $Bl_w$ is now fixed and $B$ must grow as $1/l_w$. Then $u\propto 1+l/l_w$, and the coefficient becomes

$$S'_{l_w}=+\frac{l}{l+l_w}(1+u).$$

Its value is 2.59, and the predicted factor is 0.761.

Changes D and E have the same hole temperatures and opposite signs. In D, keeping $A$ and $B$ while the holes become cooler means that ionisation at a given temperature has become stronger.

### 4. Check by calculation

The changed quantities are inserted in full. The modified inputs are as follows.

- **A:** $l'$ = 10.4 nm.
- **B:** $V'$ = 1.26 V.
- **C:** $V_{dsat}'$ = 0.375 V and $V'$ = 1.43 V.
- **D:** $l_w'$ = 18.0 nm.
- **E:** $l_w'$ = 18.0 nm and $B'=Bl_w/l_w'$ = 2.78 × 10⁶ V/cm.

In both D and E, $k(T_h-T_0)$ at the drain falls from 339 meV to 325 meV.

| Change | New $u$ | $M'/M$, predicted | $M'/M$, closed form | $M'/M$, integral |
|---|---|---|---|---|
| A, thinner oxide | 5.61 | 1.26 | 1.23 | 1.22 |
| B, lower $V_d$ | 6.37 | 0.589 | 0.579 | 0.584 |
| C, shorter gate | 5.61 | 1.41 | 1.40 | 1.39 |
| D, shorter $\tau$, $B$ held | 5.53 | 1.58 | 1.54 | 1.53 |
| E, shorter $\tau$, $Bl_w$ held | 6.15 | 0.761 | 0.751 | 0.754 |

All five signs are confirmed. For these ratios, the largest relative difference between the predicted factors and the closed form is 2.5 %, and that between the closed form and the integral is 0.87 %.

### 5. What the oxide change shows about scaling

In change A the length $l$ shrinks by 13.4 %, but the slope length $l+l_w$ shrinks by 5.02 %. In general,

$$\frac{d\ln(l+l_w)}{d\ln l}=\frac{l}{l+l_w}.$$

This is below one half when $l<l_w$, as it is here. As $l\to0$ at fixed $l_w$, the slope length tends to $l_w$. The loss of scaling is therefore gradual, with no threshold at $l=l_w$.

The slope length does not by itself fix the response of $M$. The exponential factor changes by $\exp[B(l-l')/V]$ = 1.35, in which $l_w$ cancels. A local model, obtained by setting $l_w=0$ in the closed form, predicts this full factor because its prefactor $AV/B$ does not contain $l$. In the non-local law the prefactor $l/(l+l_w)$ falls as well and reduces the rise to 1.23.

The sign of the oxide response can also reverse. Setting $S_l=0$ gives $l(l+l_w)=l_wV/B$, with the positive root

$$l^*=\frac{l_w}{2}\left(\sqrt{1+\frac{4V}{Bl_w}}-1\right),$$

which is 4.44 nm here. Above $l^*$ a thinner oxide raises the closed-form $M$; below $l^*$ it lowers it. The integral form also vanishes as $l\to0$, because $A\,l\,E_1(u)<A\,l\,E_1(Bl_w/V)$. The thinned device of change A still has $l'>l^*$, in agreement with the calculated rise.

**Answer:** $M$ is multiplied by 1.23 in A, 0.579 in B, 1.40 in C, 1.54 in D and 0.751 in E, according to the closed form with the assumed parameters.